# Coupled plasmon and LO-phonon modes in a model of n-type GaAs: a numerical check

```python
# Coupled plasmon / LO-phonon modes of a doped polar crystal (model of n-GaAs).
# T=wTO^2, L=wLO^2, S2=L-T, x=w^2, p=wp^2=4 pi n/(eps_inf m*), energies in eV, lengths in A.
# Result under test (q->0, no collisions): x_pm=[L+p +- sqrt((L-p)^2+4 S2 p)]/2;
# w_- rises monotonically to wTO from below, T-x_- ~ T S2/p; minimum gap sqrt(S2) at wp=wTO;
# field per ion displacement relative to bare LO: R=(x-T)/S2 -> -T/p;
# test-charge coupling |g|^2=4 pi G/(V q^2), G=Res 1/eps, G_-/G_LO -> wLO wTO^3/wp^4.
# At fixed q (RPA) the phonon peak tends to wTO from above: x=T+S2 q^2/(q^2+kTF^2).
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as C
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import solve_ivp
mp.mp.dps = 30
COUL = C.e/(4*np.pi*C.epsilon_0)*1e10      # eV A
H2M = C.hbar**2/C.m_e/C.e*1e20             # eV A^2
einf, wT, wL, ms = 11.0, 0.033, 0.036, 0.067   # rough two-figure inputs
mu_u, Om = 36.0, 45.0
T, L = wT**2, wL**2
S2 = L-T; S = np.sqrt(S2); e0 = einf*L/T
mu = mu_u*C.atomic_mass/C.m_e
Z = np.sqrt(S2*einf*mu*Om/(4*np.pi*COUL*H2M))
GLO = wL/2*(1/einf-1/e0)
def close(a, b, r): assert abs(a-b) <= r*abs(b), (a, b, r)
def p_of(n): return 4*np.pi*n*COUL*H2M/(einf*ms)
def formula(p):
    xp = (L+p+np.sqrt((L-p)**2+4*S2*p))/2
    return p*T/xp, xp
def eps(w, p): return einf*(1+S2/(T-w*w)-p/(w*w))
def roots(p):
    o = dict(xtol=1e-18, rtol=1e-15, maxiter=500)
    return (brentq(eps, 1e-9, wT*(1-1e-12), args=(p,), **o)**2,
            brentq(eps, wT*(1+1e-12), 50., args=(p,), **o)**2)
def modes(p):
    v = np.array([S, -np.sqrt(p)])
    return np.linalg.eigh(np.diag([T, 0.])+np.outer(v, v)), v
def residue(w0, r, p):
    d = r*np.exp(2j*np.pi*np.arange(400)/400)
    return np.mean(d/eps(w0+d, p)).real
def G_contour(p):
    a, b = np.sqrt(roots(p))
    return residue(a, .3*min(a, b-a), p), residue(b, .3*min(b, b-a), p)

# symbolic: determinant of the equations of motion with D=0, and large-p series
x, t, s2, y, m, M, z, V, n_, e = sp.symbols('x t s2 y m M z V n e', positive=True)
det = sp.Matrix([[M*(t-x), 0, -z], [0, -m*x, 1], [4*sp.pi*z/V, -4*sp.pi*n_, e]]).det()
ps, ss = 4*sp.pi*n_/(e*m), 4*sp.pi*z**2/(e*M*V)
assert sp.simplify(det/(M*m*e)-(x**2-(t+ss+ps)*x+ps*t)) == 0
root = sp.series(sp.sqrt(((t+s2)*y+1)**2-4*t*y), y, 0, 4).removeO()
low = sp.expand(((t+s2)*y+1-root)/(2*y))
assert sp.simplify(low-(t-t*s2*y-t*s2*(t-s2)*y**2)) == 0
# plasma energy in SI
close(C.hbar*np.sqrt(1e24*C.e**2/(C.epsilon_0*einf*ms*C.m_e))/C.e, np.sqrt(p_of(1e-6)), 1e-10)

# branches, bounds, slopes, weights, couplings
prev = (0., 0.)
for n in np.logspace(-9, -4, 26):
    p = p_of(n); xm, xp = formula(p); rm, rp = roots(p); (ev, U), v = modes(p)
    for a, b, c in ((xm, rm, ev[0]), (xp, rp, ev[1])):
        close(a, b, 1e-11); close(a, c, 1e-10)
    assert rm < min(T, p) and rp > max(L, p) and rm > prev[0] and rp > prev[1]
    prev = (rm, rp)
    h = 1e-4*p; hi, lo = roots(p+h), roots(p-h)
    for k, xx in enumerate((xm, xp)):
        close((hi[k]-lo[k])/(2*h), (xx-T)/(2*xx-L-p), 1e-5)
    close(U[0, 0]**2, (p-xm)/(xp-xm), 1e-7)
    Gc = G_contour(p)
    for k in range(2): close(Gc[k], (v@U[:, k])**2/(2*einf*np.sqrt(ev[k])), 1e-7)
    close(Gc[0], np.sqrt(xm)*(T-xm)/(2*einf*(xp-xm)), 1e-7)
    close(2*np.sqrt(rm)*Gc[0]+2*np.sqrt(rp)*Gc[1], (S2+p)/einf, 1e-9)
# limits
p = p_of(1e-9); rm, rp = roots(p)
close(rm, p*einf/e0, p/L); close(rp-L, p*S2/L, 2*p/L)
close(G_contour(p_of(1e-12))[1], GLO, 1e-5)
for n in (1e-5, 3e-5, 1e-4):
    p = p_of(n); rm, rp = roots(p); (ev, U), v = modes(p)
    assert abs(T-rm-T*S2/p-T*S2*(T-S2)/p**2) < 2*S2*T**3/p**3
    close(rp-p, S2, 2*L/p); close(1-U[0, 0]**2, S2/p, 3*L/p)
    close(G_contour(p)[0]/GLO, wL*wT**3/p**2, 3*L/p)
# anticrossing
gap = lambda ln: float(np.diff(np.sqrt(modes(p_of(np.exp(ln)))[0][0]))[0])
res = minimize_scalar(gap, bounds=(-18, -11), method='bounded', options=dict(xatol=1e-9))
nstar = T/p_of(1.0)
close(np.exp(res.x), nstar, 1e-4); close(res.fun, S, 1e-9)

# time integration of the unscaled equations (time in hbar/eV, F=eE in eV/A)
field = lambda u, s, n: -4*np.pi*COUL/einf*(Z*u/Om-n*s)
for n in (1e-6, 1e-5):
    def rhs(tt, Y):
        F = field(Y[0], Y[1], n)
        return [Y[2], Y[3], -T*Y[0]+Z*F*H2M/mu, -F*H2M/ms]
    dt = 10.; tt = dt*np.arange(101)
    Y = solve_ivp(rhs, (0, tt[-1]), [1., 0, 0, 0], t_eval=tt, method='DOP853',
                  rtol=1e-12, atol=1e-10).y
    u = Y[0]
    a, b = np.linalg.lstsq(np.c_[u[3:-1]+u[1:-3], u[2:-2]], u[4:]+u[:-4], rcond=None)[0]
    w = np.sort(np.arccos(np.roots([1, -a, -b-2]).real/2)/dt)
    xs = np.array(formula(p_of(n)))
    B = np.cos(np.outer(tt, w))
    R = (np.linalg.lstsq(B, field(u, Y[1], n), rcond=None)[0]
         / np.linalg.lstsq(B, u, rcond=None)[0]/field(1., 0., n))
    for k in range(2):
        close(w[k]**2, xs[k], 1e-6)
        close(R[k], (xs[k]-T)/S2, 1e-3); close(R[k], 1/(1-p_of(n)/xs[k]), 1e-3)
    assert R[0] < 0
close(R[0], -T/p_of(1e-5), 2*L/p_of(1e-5))

# collisions
gam = 0.01
def damped(p):
    r = np.roots(np.polysub(np.polymul([1, 0, -T], [1, 1j*gam, -p]), S2*np.array([1, 1j*gam, 0])))
    return r[np.argmin(abs(r-wT))]
for n in (1e-5, 1e-4):
    p = p_of(n); close(damped(p)**2-T, -S2*(T+1j*gam*wT)/p, 3*L/p)

# Lindhard function: closed form against Fermi-sphere quadrature
kF = lambda n: (3*np.pi**2*n)**(1/3)
vF = lambda n: H2M/ms*kF(n)            # hbar v_F, eV A
kTF2 = lambda n: 3*p_of(n)/vF(n)**2
def chi(q, w, n):
    H = lambda zz: 2*zz+(1-zz*zz)*(mp.log(zz+1)-mp.log(zz-1))
    nu, a = mp.mpmathify(w)/(q*vF(n)), mp.mpf(q)/(2*kF(n))
    return complex(kF(n)**3/(4*np.pi**2*q*vF(n))*(H(nu-a)-H(nu+a)))
def chi_quad(q, w, n):
    g, wt = np.polynomial.legendre.leggauss(200)
    k = (kF(n)*(g+1)/2)[:, None]; c = g[None, :]
    E = lambda k2: H2M/(2*ms)*k2
    f = 1/(w+E(k*k)-E(k*k+q*q+2*k*q*c))-1/(w+E(k*k+q*q-2*k*q*c)-E(k*k))
    return 2/(2*np.pi)**2*np.sum(f*k*k*wt[:, None]*wt[None, :])*kF(n)/2
for q, w in ((.01, .033+.02j), (.03, .05+.05j), (5e-4, .033)):
    close(chi(q, w, 1e-5), chi_quad(q, w, 1e-5), 1e-8)
eps_e = lambda q, w, n: 1-4*np.pi*COUL/(einf*q*q)*chi(q, w, n)
close(eps_e(1e-3, 0., 1e-5).real, 1+kTF2(1e-5)/1e-6, 1e-4)
n = 1e-5; p = p_of(n); xm = formula(p)[0]
for q in (2.5e-4, 5e-4):
    wq = brentq(lambda w: eps_e(q, w, n).real+S2/(T-w*w), .9*np.sqrt(xm), wT*(1-1e-10),
                xtol=1e-17, rtol=1e-15)
    r = (q*vF(n))**2/xm
    close(wq**2-xm, (xm-T)/(2*xm-L-p)*p*0.6*r, 2*r)
    assert wq < wT
def peak(q, n):
    f = lambda w: -1/(1/(w*w-T-S2/eps_e(q, w, n))).imag
    return minimize_scalar(f, bounds=(.030, wL), method='bounded', options=dict(xatol=1e-12)).x
qf = 0.01; fixed = []
for nn in (1e-5, 1e-4, 1e-3, 1e-2):
    w = peak(qf, nn); st = S2*qf**2/(qf**2+kTF2(nn)); nu = wT/(qf*vF(nn))
    assert w > wT
    close(w*w-T, st, 2*nu**2)
    fixed.append((nn, nu, np.sqrt(kTF2(nn)), w, np.sqrt(T+st), -S2*(1/eps_e(qf, w, nn)).imag/(2*w)))
assert all(fixed[i][3] > fixed[i+1][3] for i in range(3))

print(f"e^2 = {COUL:.5f} eV A; hbar^2/m_e = {H2M:.5f} eV A^2")
print(f"inputs: eps_inf={einf:g}, wTO={wT} eV, wLO={wL} eV, m*={ms} m_e")
print(f"inputs: mu={mu_u:g} u, Omega={Om:g} A^3; implied Z = {Z:.3f} e")
print(f"T={T:.4e}, L={L:.4e}, S^2={S2:.4e} eV^2; eps_0={e0:.4f}")
print(f"wp^2/n = {p_of(1.):.2f} eV^2 A^3; G_LO = {GLO:.4e} eV")
print(f"anticrossing n* = {nstar:.4e} A^-3 = {nstar*1e24:.4e} cm^-3")
xa = formula(T)
print(f"at n*: w-={xa[0]**.5:.5f}, w+={xa[1]**.5:.5f}, gap={res.fun:.5f} eV")
dens = (1e-8, 1e-7, 3e-7, 1e-6, 3e-6, 1e-5, 1e-4)
print("n(A^-3) n(cm^-3) wp(eV) w-(eV) w+(eV) wTO-w-(eV)")
for d in dens:
    pp = p_of(d); a, b = np.sqrt(formula(pp))
    print(f"{d:.0e} {d*1e24:.0e} {pp**.5:.6f} {a:.6f} {b:.6f} {wT-a:.3e}")
print("n(A^-3) R_- phonon_weight_- G-/G_LO G+/G_LO")
for d in dens:
    pp = p_of(d); a, b = formula(pp); g = G_contour(pp)
    print(f"{d:.0e} {(a-T)/S2:.4e} {(pp-a)/(b-a):.5f} {g[0]/GLO:.4e} {g[1]/GLO:.4f}")
print("n(A^-3) kF(1/A) hbar_vF(eV A) EF(eV) q_c(1/A)")
for d in dens[1::2]:
    print(f"{d:.0e} {kF(d):.5f} {vF(d):.4f} {vF(d)*kF(d)/2:.5f} {wT/vF(d):.5f}")
print(f"n=1e-8 A^-3: wp*sqrt(eps_inf/eps_0) = {(p_of(1e-8)*T/L)**.5:.6f} eV")
print(f"n=1e-5 A^-3: wp^2={p:.5e}, T-x_-={T-xm:.5e} eV^2")
print(f"  TS2/p={T*S2/p:.5e}, with 2nd term={T*S2/p+T*S2*(T-S2)/p**2:.5e} eV^2")
print(f"  wTO S2/(2p)={wT*S2/(2*p):.4e} eV; sqrt(p+S2)={(p+S2)**.5:.6f} eV")
print(f"  -T/p={-T/p:.4e}; S2/p={S2/p:.4e}; wLO wTO^3/wp^4={wL*wT**3/p**2:.4e}")
wd = damped(p)
print(f"  gamma={gam} eV: w- = {wd.real:.6f} {wd.imag:+.3e}i eV")
print(f"  q={q} 1/A: q vF={q*vF(n):.5f} eV, RPA w-={wq:.7f}, q=0 w-={xm**.5:.7f} eV")
print(f"fixed q={qf} 1/A (densities above 1e-5 formal)")
print("n(A^-3) wTO/(q vF) kTF(1/A) peak(eV) static(eV) halfwidth(eV)")
for row in fixed:
    print("{:.0e} {:.4f} {:.5f} {:.6f} {:.6f} {:.2e}".format(*row))
print("checks complete")
```

Printed output:

```
e^2 = 14.39965 eV A; hbar^2/m_e = 7.61996 eV A^2
inputs: eps_inf=11, wTO=0.033 eV, wLO=0.036 eV, m*=0.067 m_e
inputs: mu=36 u, Omega=45 A^3; implied Z = 2.208 e
T=1.0890e-03, L=1.2960e-03, S^2=2.0700e-04 eV^2; eps_0=13.0909
wp^2/n = 1870.89 eV^2 A^3; G_LO = 2.6136e-04 eV
anticrossing n* = 5.8208e-07 A^-3 = 5.8208e+17 cm^-3
at n*: w-=0.02658, w+=0.04097, gap=0.01439 eV
n(A^-3) n(cm^-3) wp(eV) w-(eV) w+(eV) wTO-w-(eV)
1e-08 1e+16 0.004325 0.003960 0.036042 2.904e-02
1e-07 1e+17 0.013678 0.012377 0.036468 2.062e-02
3e-07 3e+17 0.023691 0.020676 0.037812 1.232e-02
1e-06 1e+18 0.043254 0.029966 0.047633 3.034e-03
3e-06 3e+18 0.074918 0.032277 0.076595 7.228e-04
1e-05 1e+19 0.136780 0.032808 0.137581 1.920e-04
1e-04 1e+20 0.432537 0.032982 0.432778 1.835e-05
n(A^-3) R_- phonon_weight_- G-/G_LO G+/G_LO
1e-08 -5.1851e+00 0.00236 5.7603e-01 1.0258
1e-07 -4.5208e+00 0.02880 1.7119e+00 1.2984
3e-07 -3.1957e+00 0.13347 2.3732e+00 2.2358
1e-06 -9.2293e-01 0.70966 7.2622e-01 7.1297
3e-06 -2.2793e-01 0.94732 5.4890e-02 13.1907
1e-05 -6.1044e-02 0.98770 4.0387e-03 23.9102
1e-04 -5.8483e-03 0.99888 3.7291e-05 75.2652
n(A^-3) kF(1/A) hbar_vF(eV A) EF(eV) q_c(1/A)
1e-07 0.01436 1.6331 0.01173 0.02021
1e-06 0.03094 3.5185 0.05442 0.00938
1e-05 0.06665 7.5803 0.25262 0.00435
n=1e-8 A^-3: wp*sqrt(eps_inf/eps_0) = 0.003965 eV
n=1e-5 A^-3: wp^2=1.87089e-02, T-x_-=1.26362e-05 eV^2
  TS2/p=1.20490e-05, with 2nd term=1.26170e-05 eV^2
  wTO S2/(2p)=1.8256e-04 eV; sqrt(p+S2)=0.137535 eV
  -T/p=-5.8208e-02; S2/p=1.1064e-02; wLO wTO^3/wp^4=3.6962e-03
  gamma=0.01 eV: w- = 0.032809 -6.150e-05i eV
  q=0.0005 1/A: q vF=0.00379 eV, RPA w-=0.0328096, q=0 w-=0.0328080 eV
fixed q=0.01 1/A (densities above 1e-5 formal)
n(A^-3) wTO/(q vF) kTF(1/A) peak(eV) static(eV) halfwidth(eV)
1e-05 0.4353 0.03125 0.033224 0.033290 1.73e-04
1e-04 0.2021 0.04587 0.033134 0.033142 4.25e-05
1e-03 0.0938 0.06733 0.033067 0.033068 9.72e-06
1e-02 0.0435 0.09883 0.033032 0.033032 2.15e-06
checks complete
```
